# Small-signal impedance of a space-charge-limited CdS diode

**Question.** A planar CdS layer of thickness $L$ and area $A$ lies between an electron-injecting contact and a collecting contact. At bias $V$ it carries a trap-free space-charge-limited current $I$. With $g=dI/dV$, the transit time $\tau$ and $s=i\omega\tau$, I would like to derive

$$Z(\omega)=\frac{6}{g\,s^3}\left[1-s+\frac{s^2}{2}-e^{-s}\right],\qquad \tau=\frac{4L^2}{3\mu V}.$$

Why does this give a low-frequency capacitance below the geometric value $C_{geo}=\varepsilon A/L$, and at what frequency does the negative differential susceptance peak? I can start from a linearised field equation, but I would also like a derivation that does without it, so that one can check the other.

---

**Answer.** The first route below linearises the field equation and solves it at one frequency. The second counts charge after a short current pulse and obtains the impedance from the decay of the voltage.

## Premises and conventions

- The geometry is planar, with $x=0$ at the injecting contact and $x=L$ at the collecting contact.
- Electrons are the mobile carriers. Traps, fixed charge, thermally generated carriers and diffusion are left out.
- The mobility $\mu$ and the permittivity $\varepsilon$ are constants.
- The injecting contact holds the field at zero, $E(0,t)=0$, at all times. The collecting contact absorbs every arriving electron.
- $E$, $\rho$, $J$ and $V$ are counted positive for electrons moving toward $+x$: $E$ is minus the $x$-component of the electric field, $\rho$ is the magnitude of the charge density, and $J$ is minus the $x$-component of the total current density.
- Small signals vary as $e^{+i\omega t}$, and $Z=v/(jA)$, where $v$ and $j$ are the amplitudes of voltage and current density.

## Route 1: linearised field equation

**Field equation.** Gauss's law reads $\rho=\varepsilon\,\partial E/\partial x$. The total current density, drift plus displacement, does not depend on $x$:

$$J(t)=\varepsilon\left[\frac{\partial E}{\partial t}+\mu E\frac{\partial E}{\partial x}\right]. \tag{1}$$

**Steady state.** With $\partial E/\partial t=0$, equation (1) becomes $d(E_0^2)/dx=2J_0/(\varepsilon\mu)$. Since $E_0(0)=0$,

$$E_0(x)=\sqrt{\frac{2J_0x}{\varepsilon\mu}},\qquad V=\int_0^L E_0\,dx=\frac23\sqrt{\frac{2J_0}{\varepsilon\mu}}\,L^{3/2}.$$

Solving for the current density gives

$$J_0=\frac{9\,\varepsilon\mu V^2}{8L^3},\qquad g=A\frac{dJ_0}{dV}=\frac{9\,\varepsilon\mu AV}{4L^3}. \tag{2}$$

**Transit time as coordinate.** An electron reaches $x$ after the time

$$T(x)=\int_0^x\frac{dx'}{\mu E_0(x')}=\sqrt{\frac{2\varepsilon x}{\mu J_0}}.$$

It follows that

$$E_0=\frac{J_0T}{\varepsilon},\qquad dx=\frac{\mu J_0T}{\varepsilon}\,dT,\qquad \mu J_0\tau^2=2\varepsilon L, \tag{3}$$

where $\tau=T(L)$. Inserting $J_0$ from (2) gives $\tau=4L^2/(3\mu V)$. The conductance in (2) then takes the form

$$g=\frac{3\,C_{geo}}{\tau}. \tag{4}$$

**Linearisation.** Put $E=E_0+e\,e^{i\omega t}$ and $J=J_0+j\,e^{i\omega t}$ into (1) and keep first-order terms:

$$\frac{j}{\varepsilon}=i\omega e+\mu\frac{d(E_0e)}{dx}.$$

By (3), $\mu\,d/dx=(\varepsilon/J_0T)\,d/dT$ and $E_0e=J_0Te/\varepsilon$. The last term is therefore $(1/T)\,d(Te)/dT$. Multiplying by $T$ gives

$$\frac{d(Te)}{dT}+i\omega\,(Te)=\frac{jT}{\varepsilon}.$$

The homogeneous solution $Te=Ke^{-i\omega T}$ would make $e$ diverge at the injecting contact, so $E(0,t)=0$ requires $K=0$. What remains is

$$Te=\frac{j}{\varepsilon}\,e^{-i\omega T}\int_0^T T'e^{i\omega T'}dT'=\frac{j}{\varepsilon}\left[\frac{T}{i\omega}-\frac{1-e^{-i\omega T}}{(i\omega)^2}\right]. \tag{5}$$

**Voltage.** Integrate the field over the layer with $dx$ from (3):

$$v=\int_0^Le\,dx=\frac{\mu J_0}{\varepsilon}\int_0^\tau Te\,dT=\frac{\mu J_0\,j}{\varepsilon^2}\left[\frac{\tau^2}{2i\omega}-\frac{\tau}{(i\omega)^2}+\frac{1-e^{-i\omega\tau}}{(i\omega)^3}\right].$$

Taking out $\tau^3/s^3$ and using $\mu J_0\tau^2=2\varepsilon L$,

$$Z=\frac{v}{jA}=\frac{2\tau}{C_{geo}}\,\frac{1-s+s^2/2-e^{-s}}{s^3}.$$

By (4), $2\tau/C_{geo}=6/g$, which gives the stated impedance.

## Route 2: counting charge after a current pulse

This route uses Gauss's law in integral form and the motion of individual charge sheets.

**The field on a moving sheet.** Since $E(0,t)=0$, the field at a sheet of electrons equals the charge per area between the contact and that sheet, divided by $\varepsilon$. The field at the contact stays zero, so the displacement current vanishes there and the whole of $J$ enters as electrons. A sheet farther ahead has more charge behind it, feels a larger field and moves faster, so sheets do not overtake one another. The charge behind a given sheet thus grows at the rate $J$.

**Steady state.** A sheet of age $T$, the time since its injection, has the charge $J_0T$ behind it. Its field is $J_0T/\varepsilon$, and its position is the time integral of its velocity, $x=\mu J_0T^2/(2\varepsilon)$. It arrives at $L$ at age $\tau$, so $\mu J_0\tau^2=2\varepsilon L$. The voltage is

$$V=\int_0^\tau\frac{J_0T}{\varepsilon}\,\frac{\mu J_0T}{\varepsilon}\,dT=\frac{\mu J_0^2\tau^3}{3\varepsilon^2}=\frac{4L^2}{3\mu\tau}.$$

This is the stated transit time.

**The pulse.** At $t=0$ add to $J_0$ a very short current pulse that carries the charge $q>0$ per area. In the limit of zero duration no sheet moves during the pulse. The field at every $x>0$ therefore rises by $q/\varepsilon$, and a charge $q$ per area is deposited just inside the injecting contact. At a later time $t<\tau$ there are three groups of electrons.

1. Electrons injected after the pulse have ages $0<T<t$. The charge behind them is $J_0T$, and their fields and positions are those of the steady state.
2. Electrons injected by the pulse are labelled by the fraction $\lambda$ of $q$ that lies behind them, $0<\lambda<1$. Their field is $(J_0t+\lambda q)/\varepsilon$ and their position is $x=\mu J_0t^2/(2\varepsilon)+\mu\lambda qt/\varepsilon$.
3. Electrons injected before the pulse have ages $T>t$. Their field is $(J_0T+q)/\varepsilon$ and their position is $x=\mu J_0T^2/(2\varepsilon)+\mu qt/\varepsilon$.

The oldest electrons still in the layer have the age $T_L$ at which the third position equals $L$:

$$T_L^2=\tau^2-\frac{2qt}{J_0}.$$

**Voltage after the pulse.** Adding $\int E\,dx$ over the three groups,

$$V(t)=\frac{\mu}{\varepsilon^2}\left[\int_0^tJ_0^2T^2\,dT+\int_0^1(J_0t+\lambda q)\,qt\,d\lambda+\int_t^{T_L}(J_0T+q)J_0T\,dT\right].$$

Differentiate with respect to $q$ at $q=0$, where $T_L=\tau$ and $dT_L/dq=-t/(J_0\tau)$. The first integral contributes nothing, the second gives $J_0t^2$, and the third gives $-J_0\tau t+J_0(\tau^2-t^2)/2$. The sum is $J_0(\tau-t)^2/2$. With $\mu J_0\tau^2=2\varepsilon L$, the first-order voltage change is

$$\delta V(t)=\frac{qL}{\varepsilon}\left(1-\frac t\tau\right)^2\quad(0<t<\tau). \tag{6}$$

For $t>\tau$ all electrons in the layer were injected after the pulse, so $\delta V=0$. The voltage starts at the value for a capacitor $C_{geo}$ charged with $qA$, and it has decayed to zero after one transit time.

**From pulse to sine wave.** A small alternating current is a succession of such pulses, and to first order their voltages add. The pulse that came a time $t$ earlier carries the phase factor $e^{-i\omega t}$. With $u=t/\tau$,

$$Z=\frac{1}{C_{geo}}\int_0^\tau\left(1-\frac t\tau\right)^2e^{-i\omega t}\,dt=\frac{\tau}{C_{geo}}\int_0^1(1-u)^2e^{-su}\,du. \tag{7}$$

At $\omega=0$ the last integral is $1/3$, so $1/g=\tau/(3C_{geo})$. Integrating by parts twice gives

$$\int_0^1(1-u)^2e^{-su}\,du=\frac1s-\frac2{s^2}+\frac{2(1-e^{-s})}{s^3}=\frac{2}{s^3}\left[1-s+\frac{s^2}{2}-e^{-s}\right].$$

Multiplication by $\tau/C_{geo}=3/g$ gives the same impedance as Route 1.

## Capacitance and the susceptance peak

Define the parallel conductance $G$ and capacitance $C$ by $1/Z=G+i\omega C$.

**Low frequency.** Expanding (7) to first order in $s$ gives $Z=(1/g)(1-s/4+\dots)$, because the mean time weighted by the decay (6) is $\tau/4$. Hence $1/Z=g(1+i\omega\tau/4+\dots)$ and

$$C(0)=\frac{g\tau}{4}=\frac34\,C_{geo}.$$

The low-frequency capacitance is $g$ times the mean decay time $\tau/4$, whereas by (4) $C_{geo}$ is $g$ times $\tau/3$. This is why it lies below the geometric value.

**All frequencies.** Let $\theta=\omega\tau$ and

$$a=\frac{\theta^2}{2}-1+\cos\theta,\qquad b=\theta-\sin\theta.$$

The bracket in $Z$ equals $-(a+ib)$, so

$$\frac1Z=\frac{g\,\theta^3\,(b+ia)}{6\,(a^2+b^2)},\qquad \frac{C}{C_{geo}}=\frac{\theta^2a}{2(a^2+b^2)}.$$

Writing $\theta^2/2=a+(1-\cos\theta)$, the distance from the geometric value is

$$1-\frac{C}{C_{geo}}=\frac{b^2-a(1-\cos\theta)}{a^2+b^2}=\frac{\left[\theta\cos(\theta/2)-2\sin(\theta/2)\right]^2}{a^2+b^2}. \tag{8}$$

The numerator is a perfect square, so $C$ never exceeds $C_{geo}$. It touches $C_{geo}$ where $\tan(\theta/2)=\theta/2$, for the first time at $f\tau=$ 1.43, with $f=\omega/2\pi$. There is one such root in each interval $k\pi<\theta/2<k\pi+\pi/2$ with $k=1,2,\dots$, and it approaches the upper end as $k$ grows. The spacing of the touching points therefore tends to $1/\tau$ in frequency, which is the period of the transit-time oscillations.

For $\theta>2$ the square in (8) is at most $\theta^2+4$, and $a\ge\theta^2/2-2$. The right side of (8) is then at most $(\theta^2+4)/(\theta^2/2-2)^2$, which tends to zero, so $C\to C_{geo}$ at high frequency. In the same limit $G\to 2g/3$.

**Peak.** The differential susceptance is $\Delta B=\omega(C-C_{geo})$. Since $\omega C_{geo}=g\theta/3$,

$$-\Delta B=\frac{g\,\theta}{3}\,\frac{\left[\theta\cos(\theta/2)-2\sin(\theta/2)\right]^2}{a^2+b^2}.$$

This vanishes at $\theta=0$ and at the first touching point. A numerical search between them puts the maximum at $f\tau=$ 0.724, with height 0.263 $g$. Beyond the first touching point, $-\Delta B/g$ is at most $\theta(\theta^2+4)/[3(\theta^2/2-2)^2]$. This bound decreases with $\theta$ and starts at 0.172, below the peak, so no later maximum is higher.

| $f\tau$ | $C/C_{geo}$ | $G/g$ | $-\Delta B/g$ |
|---|---|---|---|
| 1/4 | 0.758 | 0.969 | 0.127 |
| 1/2 | 0.784 | 0.878 | 0.227 |
| 1 | 0.908 | 0.605 | 0.193 |
| 2 | 0.975 | 0.650 | 0.103 |

## Numbers for a model CdS diode

Take $L=$ 2000 nm, $A=$ 0.001 cm² and $V=$ 2 V. The static relative permittivity of wurtzite CdS is 8.42 (compiled value at 300 K, direction not given; Rakita 2019). The electron mobility is an assumed 10 cm²/(V s), so the results that contain it belong to the model diode.

- Transit time: $\tau=$ 2.67 × 10⁻⁹ s.
- Current density: $J_0=$ 4.19 A/cm².
- Differential conductance: $g=$ 0.00419 A/V.
- Geometric capacitance: $C_{geo}=$ 3.73 × 10⁻¹² F.
- Low-frequency capacitance: $C(0)=$ 2.80 × 10⁻¹² F.
- Frequency of the susceptance peak: $f_m=$ 2.71 × 10⁸ Hz.

Conversely, within the model a peak frequency $f_m$ read from a spectrum determines the mobility:

$$\mu=\frac{4L^2f_m}{3\,\kappa\,V},\qquad \kappa=f_m\tau,$$

with $\kappa=$ 0.724 from the search above.

## What each route assumes

**Both routes** use the premises listed at the start: planar geometry, one carrier type, pure drift, constant $\mu$ and $\varepsilon$, no traps, zero field at the injecting contact at all times, and complete absorption at the collecting contact.

**Route 1** also assumes a single-frequency signal small enough for the product of two alternating fields to be dropped. Equation (5) supplies the criterion. The magnitude of its integral is at most $T^2/2$, so $|e|/E_0\le|j|/(2J_0)$ at every $x$. The linearisation therefore holds throughout the layer, including the region near the contact where $E_0$ vanishes, when $|j|\ll2J_0$. The condition $E(0,t)=0$ sets $E_0(0)=0$ in the steady state and removes the homogeneous solution for the alternating field.

**Route 2** assumes that the sheets keep their order, which follows here from constant mobility and zero field at the contact. It treats the pulse as short compared with $\tau$ and keeps the voltage to first order in $q$, which requires $q\ll J_0\tau$. To pass from the pulse to a sine wave it uses superposition and a steady state that does not change in time. The condition $E(0,t)=0$ enters twice: it makes the field at a sheet equal to the charge behind it divided by $\varepsilon$, and it makes the whole current at the contact an electron current.